\section*{Why normal electron collisions lower the Lorenz ratio but not the conductivity}

\section{Two currents}

Q: I use the Wiedemann--Franz law to turn the resistivity $\rho$ of a metal line into a thermal conductivity $\kappa$. I am told that collisions between electrons can spoil this by changing $\kappa$ and not $\rho$. How can one collision matter for one current and not for the other?

A: The two currents weight the electrons differently. Take one isotropic parabolic band, so that $\mathbf v=\hbar\mathbf k/m$. The electric current is then $-e/m$ times the total momentum. A normal collision, one without a reciprocal lattice vector, conserves that total and so leaves the electric current as it was. Heat measured with no net electric current is a counterflow: electrons above the chemical potential $\mu$ drift one way and those below it drift back. A collision between them can mix their energies and directions at fixed total momentum, and the counterflow decays.

Q: Can you make that quantitative?

A: Assume a spatially uniform linear response and elastic scattering with an energy-independent time $\tau$. Let $\varepsilon$ be the energy, $\xi=\varepsilon-\mu$, $f_0$ the Fermi function and $f=f_0+w\phi$ with $w=-\partial f_0/\partial\varepsilon$. With field $\mathcal E$ and gradients along $z$, and $v=v_z$, the force term of the Boltzmann equation is $-e\mathcal E v\,\partial f_0/\partial\varepsilon=e\mathcal E vw$. The gradient term is $v\,\partial_zf_0=vw(\mu'+\xi T'/T)$. Setting their sum equal to the collision rate $-w(\phi/\tau+C\phi)$ gives
\begin{equation}
\left(\tfrac1\tau+C\right)\phi=vF-v\xi\,T'/T,\qquad F=-(e\mathcal E+\mu').
\label{be}
\end{equation}
Here $C$ describes electron--electron collisions $1,2\to3,4$. Write $R=f_1f_2(1-f_3)(1-f_4)$ in equilibrium, where forward and reverse rates are equal. Since $\delta f=f_0(1-f_0)\phi/k_BT$, the logarithm of $f/(1-f)$ changes by $\phi/k_BT$. The forward rate therefore exceeds the reverse one by $R\,\Delta\phi/k_BT$, with $\Delta\phi=\phi_1+\phi_2-\phi_3-\phi_4$. Define $\langle a|b\rangle=2\sum_{\mathbf k}w\,ab$ per unit volume, the 2 being for spin. Exchanging $1\leftrightarrow2$ or $(1,2)\leftrightarrow(3,4)$ leaves the transition rate $W$ and $R$ unchanged, so averaging over these relabellings gives
\begin{equation}
\langle\psi|C|\phi\rangle=\frac{2}{4k_BT}\sum_{1234}W R\,\Delta\psi\,\Delta\phi .
\label{form}
\end{equation}
Thus $C$ is symmetric and has no negative eigenvalue.

\section{Charge and heat}

Q: What does this give for the conductivity?

A: Momentum conservation means $\Delta v=0$, hence $Cv=0$. With $T'=\mu'=0$, Eq.~(\ref{be}) is solved by $\phi=\tau vF$ whatever the strength of $C$. Since $wv=-\partial f_0/\partial p_z$, integration by parts gives $\langle v|v\rangle=-2\sum(p_z/m)\,\partial f_0/\partial p_z=n/m$, where $n$ is the density. The current is $-e\langle v|\phi\rangle=e^2\tau(n/m)\mathcal E$, so
\begin{equation}
\sigma=ne^2\tau/m .
\end{equation}

Q: And for the heat?

A: Separate the part of the thermal drive that carries charge. Let $q=(\varepsilon-h)v$, with $h$ fixed by $\langle v|q\rangle=0$. The right side of (\ref{be}) becomes $v[F-(h-\mu)T'/T]-qT'/T$. The $q$ part carries no charge, because $\langle v|(1/\tau+C)^{-1}|q\rangle=\tau\langle v|q\rangle=0$. An open circuit therefore requires the bracket to vanish. At zero charge current the heat flux is $\langle q|\phi\rangle=-\kappa T'$, and
\begin{equation}
\kappa=\frac1T\,\langle q|\left(\tfrac1\tau+C\right)^{-1}|q\rangle .
\end{equation}
Without $C$ this is $\kappa_0=\tau\langle q|q\rangle/T$. At low temperature $h-\mu$ is of order $(k_BT)^2/E_F$, with $E_F$ the Fermi energy, and may be dropped. Then $\langle q|q\rangle/\langle v|v\rangle=\pi^2(k_BT)^2/3$, so $\kappa_0/\sigma T$ is the Sommerfeld value $L_0=(\pi^2/3)(k_B/e)^2$.

Now expand $q$ in eigenfunctions of $C$ with eigenvalues $c_i\ge0$ and normalized weights $p_i$. At fixed $\tau$,
\begin{equation}
\frac{L}{L_0}=\frac{\kappa}{\kappa_0}=\sum_i\frac{p_i}{1+\tau c_i}\ \ge\ \frac1{1+\tau\gamma},\qquad
\gamma=\frac{\langle q|C|q\rangle}{\langle q|q\rangle}.
\label{bound}
\end{equation}
The inequality holds because $1/(1+\tau c)$ is convex and $\gamma=\sum p_ic_i$. The ratio is below one as soon as some allowed collision has $\Delta q\neq0$. In one dimension none has: two equal masses that conserve momentum and energy either keep their momenta or swap them. There $C=0$ and $L$ does not fall.

Q: My $\tau$ surely depends on energy. Does $\rho$ stay put then?

A: Not strictly. The drive $v$ now produces a response that is no longer proportional to $v$, and $C$ acts on it. Adding the non-negative $C$ can only lower $\langle v|(1/\tau+C)^{-1}|v\rangle$. The Cauchy--Schwarz inequality limits the fall: that quantity is at least $\langle v|v\rangle^2/\langle v|1/\tau+C|v\rangle$, and $C$ drops out of the denominator. With averages weighted by $wv^2$,
\begin{equation}
\frac1{\langle\tau\rangle}\le\frac{ne^2\rho}{m}\le\left\langle\frac1\tau\right\rangle .
\end{equation}
Put $\tau\propto e^{\delta}$. To second order $\langle e^\delta\rangle\langle e^{-\delta}\rangle-1$ is the variance of $\delta$. For a fixed mean free path $\tau\propto\varepsilon^{-1/2}$, so $\delta\simeq-\xi/2E_F$ and the largest relative rise of $\rho$ is $(\pi^2/12)(k_BT/E_F)^2$. For this $\tau$, $\rho$ stays put to that accuracy.

\section{The decay rate of the heat current}

Q: How large is $\gamma$ in a three-dimensional metal?

A: Use the golden rule with a statically screened interaction $U_{ij}=(e^2/\epsilon_0)/(|\mathbf k_i-\mathbf k_j|^2+k_{TF}^2)$, where $k_{TF}^2=e^2g/\epsilon_0$ and $g=mk_F/\pi^2\hbar^2$ is the density of states. Opposite spins contribute $U_{13}^2$. Parallel spins contribute $\frac12(U_{13}-U_{14})^2$, the half removing double counting of final states. Averaged over $3\leftrightarrow4$, the sum is $u=U_{13}^2+U_{14}^2-U_{13}U_{14}$.

Near the Fermi surface let $y_{1,2}=\xi_{1,2}/k_BT$ and $y_{3,4}=-\xi_{3,4}/k_BT$. With $f(y)=1/(e^y+1)$, $R=\prod_if(y_i)$ and energy conservation reads $\sum_iy_i=0$. The four variables are now equivalent. From $\langle y_1\sum_iy_i\rangle=0$ follows $\langle y_1y_2\rangle=-\langle y^2\rangle/3$. Since $\Delta\mathbf v=0$, $h$ drops out and the change of the heat-current vector is $k_BT\sum_iy_i\mathbf v_i$, with
\begin{equation}
\Big\langle\Big|\sum_iy_i\mathbf v_i\Big|^2\Big\rangle=v_F^2\langle y^2\rangle\Big[4-\frac23\sum_{i<j}\cos\theta_{ij}\Big].
\end{equation}
Let $\theta=\theta_{12}$. Momentum conservation with equal speeds gives $\theta_{34}=\theta$, $\theta_{24}=\theta_{13}$ and $\theta_{23}=\theta_{14}$. The product of $\mathbf v_1$ with $\mathbf v_1+\mathbf v_2=\mathbf v_3+\mathbf v_4$ gives $1+\cos\theta=\cos\theta_{13}+\cos\theta_{14}$. The cosines sum to $2+4\cos\theta$, and the bracket is $\frac83(1-\cos\theta)$. Electrons moving in parallel do not degrade the heat current at this order.

Q: What about the energy integral?

A: We need $J_2=\int y_1^2\prod_if(y_i)\,\delta(\sum y_i)\,d^4y$. First, $f(y)f(-s-y)=[f(y)-f(y+s)]/(1-e^{-s})$, whose integral over $y$ is $s/(1-e^{-s})$. This does the integral over $y_3,y_4$ with $s=y_1+y_2$. Next, with $b(s)=1/(e^s-1)$,
\begin{equation}
\frac{f(s-y)}{1-e^{-s}}=[1-f(y)]\,[f(s-y)+b(s)] .
\end{equation}
Multiply by $s$ and integrate, folding negative $s$ onto positive $r=-s$ by $f(-x)=1-f(x)$ and $b(-r)=-1-b(r)$:
\begin{equation}
\int_0^\infty r\,[2b(r)+f(r-y)+f(r+y)]\,dr=\frac{\pi^2}3+\frac{\pi^2}6+\frac{y^2}2 .
\end{equation}
The $f$ terms equal $\pi^2/6$ at $y=0$, and their $y$ derivative is $\int_0^\infty[f(r-y)-f(r+y)]dr=y$. Hence integrating out three variables leaves $f(1-f)(\pi^2+y^2)/2$. With $\int f(1-f)y^2dy=\pi^2/3$ and $\int f(1-f)y^4dy=7\pi^4/15$, $J_2=2\pi^4/5$.

For the momenta, $d^3k_1\to4\pi k_F(m/\hbar^2)d\varepsilon_1$ and $d^3k_2\to2\pi k_F(m/\hbar^2)d\varepsilon_2\sin\theta\,d\theta$. At fixed total momentum $P=2k_F\cos(\theta/2)$, the relation $k_4^2=k_3^2+P^2-2k_3P\cos\alpha$ turns the polar angle $\alpha$ of $\mathbf k_3$ into $k_4$, and $d^3k_3=(k_3k_4/P)\,dk_3dk_4d\varphi$. Here $\varphi$ is the rotation about the total momentum, so $|\mathbf k_1-\mathbf k_3|=2k_F\sin\frac\theta2\sin\frac\varphi2$, with $\cos\frac\varphi2$ for $|\mathbf k_1-\mathbf k_4|$. Averaging over directions supplies $1/3$:
\begin{align}
\langle q|C|q\rangle&=\frac1{2k_BT}\frac{2\pi}\hbar\frac{8\pi^2k_F^2}{(2\pi)^9\,2k_F}\Big(\frac m{\hbar^2}\Big)^4(k_BT)^5\,\frac{v_F^2}3\,\frac83J_2\,S,\\
S&=\int_0^\pi\! d\theta\int_0^{2\pi}\! d\varphi\;2\sin\tfrac\theta2\,(1-\cos\theta)\,u .
\end{align}
The factor $2\sin(\theta/2)$ is $\sin\theta/\cos(\theta/2)$. Dividing by $\langle q|q\rangle=g(v_F^2/3)\pi^2(k_BT)^2/3$,
\begin{equation}
\gamma=\frac{m^3(k_BT)^2}{40\pi^2\hbar^7}\,S=\frac{\pi^2}{80}\Big(\frac{k_{TF}}{k_F}\Big)^4\tilde S\,\frac{(k_BT)^2}{\hbar E_F},
\label{gamma}
\end{equation}
where $\tilde S$ is $S$ in units of $(e^2/\epsilon_0k_F^2)^2$. The second form uses $e^2/\epsilon_0=k_{TF}^2/g$.

\section{A narrow interconnect line}

Q: Put in numbers for a line on a logic chip.

A: I take round, rough values: $E_F=7$ eV, the free-electron mass, width 20 nm, $\rho=6\ \mu\Omega\,$cm and 350 K. Then $n=k_F^3/3\pi^2=8.41\times10^{22}$ cm$^{-3}$ and $\tau=m/ne^2\rho=7.03$ fs. The other inputs are $k_BT/E_F=0.00431$ and $(k_{TF}/k_F)^2=1.775$. Gauss--Legendre quadrature gives $\tilde S=5.39$. The numerical factor in (\ref{gamma}) is $\pi^2(1.775)^2(5.39)/80=2.1$, so $\gamma=0.41$ ps$^{-1}$ and $\tau\gamma=0.0029$. From (\ref{bound}), $\kappa/\kappa_0\ge0.9971$ (finite degeneracy lowers $L/L_0$ by a further 0.006\%); for so small a $\tau\gamma$ the fall is $\tau\gamma$ to first order, about 0.3\%. In $\kappa_0=L_0T/\rho=143$ W/(m\,K) that is 0.4 W/(m\,K). Integrating the golden-rule expression at 350 K with full momenta, by quasi-random sampling, gives 0.98 times the $\gamma$ of (\ref{gamma}). The golden rule itself is the weaker step: it is first order in an interaction that is not weak, since $1/(a_0k_F)=1.4$ with $a_0$ the Bohr radius. Exact two-body phase shifts for the same screened potential, without Pauli blocking of intermediate states, give $\tilde S=3.57$, $\gamma=0.27$ ps$^{-1}$ and $\tau\gamma=0.0019$. The electron--electron numbers here are therefore uncertain by at least a third.

By contrast, the largest rise of $\rho$ for $\tau\propto\varepsilon^{-1/2}$ is 0.0015\%.

Q: When would the fall be large?

A: When $\tau\gamma$ approaches one. At the same temperature and density that requires $\rho=6\times0.0029=0.017\ \mu\Omega\,$cm. Phonons alone give ordinary metals far more than this at 350 K, so here it is a limit of the model and not of a real line. To go beyond the bound, try $\phi=\psi(x)v$ with $x=\xi/k_BT$. Isotropy preserves this form. The weight is unchanged when all $y_i$ change sign, so an odd drive gives an odd $\psi$. The cosine sum above now gives $4v_F^2[\langle\psi_1^2\rangle+(1+2\cos\theta)\langle\psi_1\psi_2\rangle]$. With $\psi$ in units of $\tau$ times the drive, varying this form gives
\begin{equation}
fx\bar f=f\bar f\psi+\tau\gamma a\Big[\frac{\pi^2+x^2}2f\bar f\psi+\Lambda\!\int\!\frac{ff'\,s}{1-e^{-s}}\,\psi(x')\,dx'\Big],
\end{equation}
where $\bar f=1-f$, $f'=f(x')$ and $s=x+x'$. The number $\Lambda=0.57$ is the mean of $1+2\cos\theta$ with weight $2\sin(\theta/2)u$. Requiring that $\psi=x$ reproduce $\gamma$ fixes $a=5/[6\pi^2(1-\Lambda/3)]$. Solved as a linear system on a uniform grid, with $L/L_0=(3/\pi^2)\int f\bar fx\psi\,dx$, this gives 0.53 at $\tau\gamma=1$ and 0.11 at $\tau\gamma=10$. The bounds are 0.50 and 0.09.

Q: What does a real line do that this one does not?

A: By my estimates, two omitted effects are larger than 0.3\%. Phonons exchange energy with electrons. Suppose they supply $2\ \mu\Omega\,$cm of the 6, with a Debye temperature of 350 K and one electron per atom. I compared their relaxation of heat and charge by numerical integration of the squared changes $|x\hat{\mathbf v}-(x+z)\hat{\mathbf v}'|^2$ and $|\hat{\mathbf v}-\hat{\mathbf v}'|^2$, where $z$ is the phonon energy over $k_BT$. The common weight was $z^2f(x)[1-f(x+z)]/(e^z-1)$, for a squared coupling proportional to the phonon wave number. After division of the first by $\pi^2/3$, heat relaxes 1.16 times faster. The thermal resistance rises by $0.16\times2/6$, and $L$ falls by about 5\%. This is probably high for a real line: the same model gives $L/L_0=0.86$ for the pure metal at 350 K, while handbook values for copper give about 0.95 with the lattice heat included. The lattice also carries heat: $\kappa_{\rm lat}=c\,v_s\ell/3$, with heat capacity $c=3nk_B$, Debye sound speed $v_s$ and an assumed phonon mean free path $\ell=3$ nm, is 9 W/(m\,K). That raises the measured $L$ by about 7\%. For these inputs, electron--electron collisions are a minor reason to distrust $L_0T/\rho$.

Q: And is my resistivity really immune?

A: That needs a parabolic band, normal collisions and uniform scattering, and a real line breaks all three. Umklapp collisions do not conserve the total velocity. If the four velocities in each collision were uncorrelated in direction, the cross terms in $|\Delta\mathbf v|^2$ would average out. The same integrals then give a rate $m^3(k_BT)^2S_0/48\pi^2\hbar^7=0.28$ ps$^{-1}$, where $S_0$ is $S$ without $1-\cos\theta$. Times $\tau$, this is a 0.2\% rise of $\rho$, comparable with the fall of $L$. It is a scale, since the real umklapp share depends on the Fermi surface, and exact phase shifts in place of the golden rule lower the rate to 0.18 ps$^{-1}$. Non-parabolicity matters far less if the band stays isotropic: a velocity $v(1+\xi/E_F)$ adds $\tau\gamma(\pi^2/3)(k_BT/E_F)^2$, about $2\times10^{-7}$ of $\rho$, if the collisions themselves are left unchanged. On an anisotropic Fermi surface $\mathbf v$ need not be linear in $\mathbf k$, and even normal collisions can then change the current without the small factor $(k_BT/E_F)^2$.

The walls are the third point. Normal collisions can change how often electrons reach them. Dividing the Fermi velocity by 0.28 ps$^{-1}$ gives an electron--electron mean free path of 5.5 $\mu$m, and the width is 0.4\% of it. The rate counts scattering both out of and into a state, in equal parts on average. A departure from equilibrium decays at the full rate, so this ratio is the chance that it is scattered over a path as long as the width. It is not an estimate of the change in $\rho$, which I have not calculated. Normal collisions leave a common drift alone and act only on the departures from it that the walls cause. When other scattering keeps the mean free path below or near the width, the change can be far smaller than this ratio. The clean contrast between charge and heat thus belongs to normal collisions in a parabolic band with uniform scattering; in this line umklapp collisions may raise $\rho$ by an amount comparable with the fall of $L$.
